# Dipole and Quadrupole Reduction Factors of a Spherical Acceptor Ground State: a numerical check

```python
"""
Result under test: a spherical acceptor ground quartet (total angular momentum
F = 3/2) built from band spin J = 3/2 and an envelope with s weight 1-w and
d weight w turns a pure band-spin tensor of rank k into s_k times the same
tensor of F, with s_1 = 1-4w/5, s_2 = 1-8w/5, s_3 = 1-4w/5.
Symbols: Q(n) = (n.J)^2 - 5/4; f, g = s and d radial functions;
g1, g2, g3 = Luttinger parameters; mu = spherical coupling 2(2 g2+3 g3)/(5 g1).
Lengths are in effective Bohr radii and energies in effective Rydbergs
inside the solvers. Energies are hole energies (positive into the band).
"""
import numpy as np
import scipy.sparse as sp
from math import factorial, pi, sqrt
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, lpmv


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


def anti(a, b):
    return a @ b + b @ a


J = spin_matrices(1.5)
Jx, Jy, Jz = J
I4 = np.eye(4)
quad_axial = Jz @ Jz - 1.25 * I4
quad_xy = anti(Jx, Jy) / sqrt(3)
tensors = {
    1: [Jz, Jx, Jy],
    2: [quad_axial, (Jx @ Jx - Jy @ Jy) / sqrt(3), quad_xy,
        anti(Jy, Jz) / sqrt(3), anti(Jz, Jx) / sqrt(3)],
    3: [a @ a @ a - 41 / 20 * a for a in J]
       + [anti(J[i], J[(i + 1) % 3] @ J[(i + 1) % 3]
               - J[(i + 2) % 3] @ J[(i + 2) % 3]) for i in range(3)]
       + [anti(Jx, anti(Jy, Jz)) + anti(Jy, anti(Jz, Jx)) + anti(Jz, anti(Jx, Jy))],
}


def scale(k, w):
    """Derived reduction factor of a rank-k band-spin tensor."""
    return 1 - {1: 4 / 5, 2: 8 / 5, 3: 4 / 5}[k] * w


# ---- explicit coupling of L = 2 and J = 3/2 to F = 3/2 ----
L2 = spin_matrices(2)
F = [np.kron(L2[i], I4) + np.kron(np.eye(5), J[i]) for i in range(3)]
F_sq = sum(a @ a for a in F)
I20 = np.eye(20)
selector = (F_sq - 3.75 * I20) @ (F_sq - 3.75 * I20) \
    + (F[2] - 1.5 * I20) @ (F[2] - 1.5 * I20)
state = eigh(selector)[1][:, 0]
quartet = [state]
for _ in range(3):
    state = (F[0] - 1j * F[1]) @ state
    state = state / np.linalg.norm(state)
    quartet.append(state)
quartet = np.array(quartet).T


def coupling_error(w):
    mixed = np.vstack([sqrt(1 - w) * I4, sqrt(w) * quartet])
    worst = 0.0
    for k, members in tensors.items():
        for A in members:
            full = block_diag(A, np.kron(np.eye(5), A))
            diff = mixed.conj().T @ full @ mixed - scale(k, w) * A
            worst = max(worst, np.abs(diff).max())
    return worst


for trial in (0.0, 0.2, 0.625, 1.0):
    assert coupling_error(trial) < 1e-10

# ---- direction averages and the trace rule ----
x, wx = np.polynomial.legendre.leggauss(10)
n_phi = 20
phi = 2 * pi * np.arange(n_phi) / n_phi
cos_t, ph = [a.ravel() for a in np.meshgrid(x, phi, indexing="ij")]
sphere_w = np.repeat(wx / 2 / n_phi, n_phi)
sin_t = np.sqrt(1 - cos_t**2)
n = np.array([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t]).T
nJ = np.einsum("pi,ist->pst", n, np.array(J))
Q = nJ @ nJ - 1.25 * I4
assert np.abs(Q @ Q - I4).max() < 1e-12
assert np.abs(np.einsum("p,pst->st", sphere_w, Q)).max() < 1e-12
Qz = quad_axial
components, ranks = {}, {}
for k, members in tensors.items():
    components[k] = [np.trace(T @ Qz @ T @ Qz).real / np.trace(T @ T).real
                     for T in members]
    ranks[k] = sum(components[k]) / (2 * k + 1)
    for T in members:
        averaged = np.einsum("p,pst->st", sphere_w, Q @ T @ Q)
        assert np.abs(averaged - ranks[k] * T).max() < 1e-10
    assert abs(1 - 0.3 + 0.3 * ranks[k] - scale(k, 0.3)) < 1e-12
lande = (3.75 + 3.75 - 6) / (2 * 3.75)
assert abs(lande - ranks[1]) < 1e-12

# ---- Gaussian radial basis r^L exp(-a r^2), orthonormalized for each L ----
exponents = 0.05 * 2.5 ** np.arange(12)
N = len(exponents)
ea, eb = np.meshgrid(exponents, exponents, indexing="ij")


def moment(power, s):
    """Integral of r^power exp(-s r^2) from zero to infinity."""
    return 0.5 * gamma((power + 1) / 2) * s ** (-(power + 1) / 2)


ortho, potential, kinetic = {}, {}, {}
for L in (0, 2, 4):
    norm = 1 / np.sqrt(moment(2 + 2 * L, 2 * exponents))
    overlap = moment(2 + 2 * L, ea + eb) * np.outer(norm, norm)
    ortho[L] = norm[:, None] * np.linalg.inv(np.linalg.cholesky(overlap)).T
    potential[L] = ortho[L].T @ (-2 * moment(1 + 2 * L, ea + eb)) @ ortho[L]
for L in (0, 2, 4):
    for M in (0, 2, 4):
        raw = (-1) ** ((L + M) // 2) * (2 * ea) ** (-L - 1.5) \
            * (2 * eb) ** (-M - 1.5) * moment(4 + L + M, 0.25 / ea + 0.25 / eb)
        kinetic[L, M] = ortho[L].T @ raw @ ortho[M]


def two_channel(mu):
    """Ground energy, d weight and radial coefficients of f and g."""
    cross = -mu * kinetic[0, 2]
    H = np.block([[kinetic[0, 0] + potential[0], cross],
                  [cross.T, kinetic[2, 2] + potential[2]]])
    e, v = eigh(H, subset_by_index=[0, 0])
    v = v[:, 0]
    return e[0], float(v[N:] @ v[N:]), ortho[0] @ v[:N], ortho[2] @ v[N:]


# ---- full solver: all spin and angular channels with L = 0, 2, 4 ----
channels = [(L, m) for L in (0, 2, 4) for m in range(-L, L + 1)]
Y = np.array([sqrt((2 * L + 1) / (4 * pi) * factorial(L - abs(m))
                   / factorial(L + abs(m)))
              * lpmv(abs(m), L, cos_t) * np.exp(1j * m * ph) for L, m in channels])
gram = np.einsum("p,ap,bp->ab", 4 * pi * sphere_w, Y.conj(), Y)
assert np.abs(gram - np.eye(len(channels))).max() < 1e-10


def full_solver(r2, r3, spin_term):
    """Lowest four levels and states; r2 = g2/g1, r3 = g3/g1."""
    K = (1 + 2.5 * r2) * np.tile(I4.astype(complex), (len(n), 1, 1))
    for i in range(3):
        K -= 2 * r2 * (n[:, i] ** 2)[:, None, None] * (J[i] @ J[i])
        for j in range(i):
            K -= 2 * r3 * (n[:, i] * n[:, j])[:, None, None] * anti(J[i], J[j])
    angular = np.einsum("ap,bp,pst->asbt", Y.conj() * (4 * pi * sphere_w), Y, K,
                        optimize=True)
    C = len(channels)
    H = np.zeros((C, 4, N, C, 4, N), complex)
    for a, (L, _) in enumerate(channels):
        for b, (M, _) in enumerate(channels):
            H[a, :, :, b] = angular[a, :, b][:, None, :, None] \
                * kinetic[L, M][None, :, None, :]
        H[a, :, :, a] += I4[:, None, :, None] * potential[L][None, :, None, :]
        H[a, :, :, a] += spin_term[:, None, :, None] * np.eye(N)[None, :, None, :]
    e, v = eigh(H.reshape(C * 4 * N, C * 4 * N), subset_by_index=[0, 3])
    return e, v.reshape(C, 4, N, 4)


def projected_size(states, unit_square_operator):
    P = np.einsum("asnu,st,atnv->uv", states.conj(), unit_square_operator, states,
                  optimize=True)
    return sqrt(np.trace(P @ P).real / 4)


# ---- example inputs: rough typical values for GaAs ----
g1, g2, g3, eps_r, kappa = 7.0, 2.0, 3.0, 13.0, 1.2
b_eV, elastic_ratio, split_off_meV = -2.0, 0.9, 340.0
strain_in_plane, strain_large, temperature = 2e-4, 1e-3, 4.0
g_mean = (2 * g2 + 3 * g3) / 5
mu = 2 * g_mean / g1
coulomb = const.e**2 / (4 * pi * const.epsilon_0 * eps_r)
bohr_nm = const.hbar**2 * g1 / (const.m_e * coulomb) * 1e9
rydberg_meV = const.m_e * coulomb**2 / (2 * const.hbar**2 * g1) / const.e * 1e3

energy, w, cf, cg = two_channel(mu)
s1, s2 = scale(1, w), scale(2, w)
assert coupling_error(w) < 1e-10

# ---- radial finite differences as an independent solution ----
h, points = 0.008, 1750
r_grid = h * np.arange(1, points + 1)
r_mid = h * (np.arange(points + 1) + 0.5)
step = sp.diags([1.0, -1.0], [0, -1], shape=(points + 1, points)) / h
mean = sp.diags([0.5, 0.5], [0, -1], shape=(points + 1, points))
Df = step - sp.diags(1 / r_mid) @ mean
Dg = step + sp.diags(2 / r_mid) @ mean
V = sp.diags(-2 / r_grid)
H_fd = sp.bmat([[Df.T @ Df + V, -mu * Df.T @ Dg],
                [-mu * Dg.T @ Df, Dg.T @ Dg + V]]).tocsc()
e_fd, v_fd = eigsh(H_fd, k=1, sigma=1.1 * energy)
w_fd = float(np.sum(v_fd[points:, 0] ** 2))
# tolerances cover the grid error and the finite Gaussian basis
assert abs(e_fd[0] / energy - 1) < 3e-3
assert abs(w_fd - w) < 3e-3

# ---- full diagonalization without and with weak spin perturbations ----
ratio = g_mean / g1
zero = np.zeros((4, 4))
e0, states = full_solver(ratio, ratio, zero)
assert np.ptp(e0) < 1e-7 and abs(e0[0] - energy) < 1e-7
w_full = np.sum(np.abs(states[1:6]) ** 2) / 4
assert abs(w_full - w) < 1e-6
assert np.sum(np.abs(states[6:]) ** 2) < 1e-8
for op in tensors[2]:
    assert abs(projected_size(states, op) - abs(s2)) < 1e-6
weak = 1e-3
e_quad = full_solver(ratio, ratio, weak * quad_axial)[0]
slope2 = (e_quad[2] - e_quad[0]) / (2 * weak)
e_dip = full_solver(ratio, ratio, weak * Jz)[0]
slope1 = (e_dip[3] - e_dip[0]) / (3 * weak)
# remaining differences are of higher order in the weak perturbation
assert abs(slope2 - abs(s2)) < 3e-3
assert abs(slope1 - s1) < 3e-3


# ---- strain splitting of the example ----
def strain_case(in_plane):
    strain = [in_plane, in_plane, -elastic_ratio * in_plane]
    H_strain = 1e3 * b_eV * sum(strain[i] * (J[i] @ J[i] - 1.25 * I4)
                                for i in range(3))
    band = np.ptp(np.linalg.eigvalsh(H_strain))
    levels = full_solver(ratio, ratio, H_strain / rydberg_meV)[0] * rydberg_meV
    return band, abs(s2) * band, levels[2] - levels[0]


band_split, first_order, full_split = strain_case(strain_in_plane)
band_large, first_large, full_large = strain_case(strain_large)
kT_meV = const.k * temperature / const.e * 1e3
upper_fraction = 1 / (1 + np.exp(first_order / kT_meV))

# ---- cubic warping ----
# the cutoff in L leaves errors of up to about two percent in these values
e_cubic, states_cubic = full_solver(g2 / g1, g3 / g1, zero)
assert np.ptp(e_cubic) < 1e-7
factor_b = projected_size(states_cubic, quad_axial)
factor_d = projected_size(states_cubic, quad_xy)

# ---- orbital part of the linear Zeeman energy, field along z ----
t, wt = np.polynomial.legendre.leggauss(200)
t, wt = (t + 1) / 2, wt / 2
r = 14 * t**2
wr = wt * 28 * t * r**2
gauss = np.exp(-np.outer(r**2, exponents))
f_r, g_r = gauss @ cf, gauss @ cg
df_r = -2 * r * (gauss @ (exponents * cf))
dg_r = -2 * r * (gauss @ (exponents * cg))


def orbital_operator(G):
    """Quartet matrix of sum_ij G_ij a_i k_j with a = (-y, x, 0)."""
    total = np.zeros((4, 4), complex)
    for p in range(len(n)):
        psi = f_r[:, None, None] * I4 + (g_r * r**2)[:, None, None] * Q[p]
        a = [-n[p, 1], n[p, 0]]
        for j in range(3):
            grad = n[p, j] * (df_r[:, None, None] * I4
                              + (dg_r * r**2)[:, None, None] * Q[p]) \
                + (g_r * r)[:, None, None] * (anti(J[j], nJ[p]) - 2.5 * n[p, j] * I4)
            Ga = a[0] * G[0][j] + a[1] * G[1][j]
            weighted = (wr * r * sphere_w[p])[:, None, None] * (Ga @ (-1j * grad))
            total += np.sum(psi.conj().transpose(0, 2, 1) @ weighted, axis=0)
    return total


G_free = [[I4 * (i == j) for j in range(3)] for i in range(3)]
G_band = [[(1 + 1.25 * mu) * I4 * (i == j) - mu * anti(J[i], J[j]) / 2
           for j in range(3)] for i in range(3)]
Lz_projected = orbital_operator(G_free)
assert np.abs(Lz_projected - (1 - s1) * Jz).max() < 1e-5
orbital = orbital_operator(G_band)
orbital_coeff = np.trace(orbital @ Jz).real / 5
assert np.abs(orbital - orbital_coeff * Jz).max() < 1e-5
g_spin = 2 * kappa * s1
g_orbital = g1 * orbital_coeff
muB_meV = const.hbar * const.e / (2 * const.m_e) / const.e * 1e3

# ---- printed numbers ----
print("Trace ratios, n along z, component by component:")
for k in (1, 2, 3):
    print(f"  rank {k}:", " ".join(f"{c:+.3f}" for c in components[k]),
          f" mean r_{k} = {ranks[k]:+.4f}")
print(f"Lande projection of J for L=2, F=3/2: {lande:.4f}")
print(f"d weight at which s_2 vanishes: {1 / (1 - ranks[2]):.4f}")
print("Inputs (rough GaAs values):")
print(f"  gamma1, gamma2, gamma3 = {g1}, {g2}, {g3}; eps_r = {eps_r}")
print(f"  b = {b_eV} eV; 2C12/C11 = {elastic_ratio}; kappa = {kappa}")
print(f"  split-off energy = {split_off_meV:.0f} meV; T = {temperature} K")
print(f"Mean gamma = {g_mean:.3f}; mu = {mu:.4f}")
print(f"Effective Bohr radius = {bohr_nm:.3f} nm")
print(f"Effective Rydberg = {rydberg_meV:.3f} meV")
print(f"Ground energy = {energy:.4f} effective Rydberg")
print(f"Binding energy = {-energy * rydberg_meV:.2f} meV")
print(f"d weight w = {w:.4f} (finite differences {w_fd:.4f})")
print(f"Finite-difference energy = {e_fd[0]:.4f} effective Rydberg")
print(f"s_1 = {s1:.4f}; s_2 = {s2:.4f}")
print(f"Slopes from full diagonalization: dipole {slope1:.4f}, quadrupole {slope2:.4f}")
print("d weight for other couplings:")
for trial_mu in (0.2, 0.4, 0.6, 0.8):
    trial_w = two_channel(trial_mu)[1]
    print(f"  mu = {trial_mu:.1f}: w = {trial_w:.4f}, s_1 = {scale(1, trial_w):.4f},"
          f" s_2 = {scale(2, trial_w):.4f}")
for label, eps, vals in (("example", strain_in_plane, (band_split, first_order, full_split)),
                         ("larger", strain_large, (band_large, first_large, full_large))):
    print(f"Strain, {label}: in-plane {100 * eps:.3f} %,"
          f" normal {-100 * elastic_ratio * eps:.3f} %")
    print(f"  band-edge splitting = {vals[0]:.3f} meV")
    print(f"  acceptor splitting, first order = {vals[1]:.3f} meV")
    print(f"  acceptor splitting, full = {vals[2]:.3f} meV"
          f" ({100 * (vals[2] / vals[1] - 1):+.1f} % from first order)")
print(f"kT = {kT_meV:.3f} meV; upper-doublet occupation = {upper_fraction:.3f}")
print(f"Cubic warping, truncated angular basis: factor for b = {factor_b:.4f}, for d = {factor_d:.4f}")
print(f"Cubic warping, truncated angular basis: binding energy = {-e_cubic[0] * rydberg_meV:.2f} meV")
print(f"Binding / split-off energy = {-energy * rydberg_meV / split_off_meV:.3f}")
print(f"Zeeman coefficient of mu_B B F_z: band-spin part = {g_spin:.3f}"
      f" (free band {2 * kappa:.3f})")
print(f"  orbital part = {g_orbital:.3f}; sum = {g_spin + g_orbital:.3f}")
print(f"  band-spin level spacing at 1 T = {g_spin * muB_meV:.4f} meV")
print("finished without a failed check")
```

It prints:

```
Trace ratios, n along z, component by component:
  rank 1: +1.000 -0.200 -0.200  mean r_1 = +0.2000
  rank 2: +1.000 -1.000 -1.000 -1.000 -1.000  mean r_2 = -0.6000
  rank 3: +0.700 +0.700 +1.000 +0.500 +0.500 -1.000 -1.000  mean r_3 = +0.2000
Lande projection of J for L=2, F=3/2: 0.2000
d weight at which s_2 vanishes: 0.6250
Inputs (rough GaAs values):
  gamma1, gamma2, gamma3 = 7.0, 2.0, 3.0; eps_r = 13.0
  b = -2.0 eV; 2C12/C11 = 0.9; kappa = 1.2
  split-off energy = 340 meV; T = 4.0 K
Mean gamma = 2.600; mu = 0.7429
Effective Bohr radius = 4.816 nm
Effective Rydberg = 11.501 meV
Ground energy = -2.0967 effective Rydberg
Binding energy = 24.11 meV
d weight w = 0.2537 (finite differences 0.2537)
Finite-difference energy = -2.0970 effective Rydberg
s_1 = 0.7971; s_2 = 0.5941
Slopes from full diagonalization: dipole 0.7971, quadrupole 0.5941
d weight for other couplings:
  mu = 0.2: w = 0.0170, s_1 = 0.9864, s_2 = 0.9728
  mu = 0.4: w = 0.0693, s_1 = 0.9445, s_2 = 0.8891
  mu = 0.6: w = 0.1607, s_1 = 0.8714, s_2 = 0.7428
  mu = 0.8: w = 0.2983, s_1 = 0.7614, s_2 = 0.5228
Strain, example: in-plane 0.020 %, normal -0.018 %
  band-edge splitting = 1.520 meV
  acceptor splitting, first order = 0.903 meV
  acceptor splitting, full = 0.902 meV (-0.1 % from first order)
Strain, larger: in-plane 0.100 %, normal -0.090 %
  band-edge splitting = 7.600 meV
  acceptor splitting, first order = 4.515 meV
  acceptor splitting, full = 4.459 meV (-1.3 % from first order)
kT = 0.345 meV; upper-doublet occupation = 0.068
Cubic warping, truncated angular basis: factor for b = 0.4988, for d = 0.6020
Cubic warping, truncated angular basis: binding energy = 26.01 meV
Binding / split-off energy = 0.071
Zeeman coefficient of mu_B B F_z: band-spin part = 1.913 (free band 2.400)
  orbital part = -2.650; sum = -0.737
  band-spin level spacing at 1 T = 0.1107 meV
finished without a failed check
```
